# Alumina blocking layer at equal equivalent thickness: threshold shift and field: verification in Python

```python
# RESULT UNDER TEST: in a planar charge-trap cell, replacing the blocking SiO2
# by alumina of equal thickness/permittivity leaves the threshold shift from
# charge beneath it unchanged and multiplies the blocking field by 3.9/9.
# Conditions: same gate voltage, trapped charge and neutral flat-band voltage.
# Symbols: x runs from silicon to gate; field = d(potential)/dx, positive when
# it points from gate to silicon; displacement = permittivity * field;
# density = trapped electrons per area; surface potential = silicon band bending.
# SI units inside the program; engineering units in the printout.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import ai_zeros, expit, gamma

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m0 = const.hbar, const.m_e
nm, MVcm, percm2 = 1e-9, 1e8, 1e4
K_OX, K_NIT, K_AL, K_SI = 3.9, 7.5, 9.0, 11.7
T_TUN, T_NIT, T_BOX = 4 * nm, 6 * nm, 7 * nm
T_BAL = T_BOX * K_AL / K_OX
DENSITY = 6e12 * percm2
DOPING, TEMP, V_FB = 1e23, 300.0, -0.4
V_PROG, V_ERASE = 13.0, -12.0


def silicon(doping, temp):
    """Thermal voltage, bulk hole and electron densities, Fermi potential."""
    vt = kB * temp / q
    ni = 1e16 * (temp / 300)**1.5 * np.exp(
        -1.12 * q / (2 * kB) * (1 / temp - 1 / 300))
    p0 = doping / 2 + np.sqrt(doping**2 / 4 + ni**2)
    return vt, p0, ni**2 / p0, vt * np.log(p0 / ni)


def stack(t_block, k_block, density=0.0, skew=0.0, block_density=0.0):
    """Layers: thickness, relative permittivity, electrons per area, skew."""
    return [(T_TUN, K_OX, 0.0, 0.0), (T_NIT, K_NIT, density, skew),
            (2 * nm, k_block, block_density, 0.0),
            (t_block - 2 * nm, k_block, 0.0, 0.0)]


def solve(layers, v_gate, doping=DOPING, temp=TEMP, nodes=500):
    """Nonlinear Poisson equation through silicon and insulators.
    Returns surface potential, tunnel-oxide field, field at the gate."""
    vt, p0, n0, _ = silicon(doping, temp)
    depth = np.concatenate([[0.0], np.geomspace(1e-11, 4e-7, nodes)])
    x = -depth[::-1]
    ns = len(x)
    eps = [np.full(ns - 1, K_SI * eps0)]
    charge = [np.zeros(ns - 1)]
    n = 60
    for thick, k, dens, skew in layers:
        weight = np.exp(-skew * (np.arange(n) + 0.5) / n)
        x = np.concatenate([x, x[-1] + thick * np.arange(1, n + 1) / n])
        eps.append(np.full(n, k * eps0))
        charge.append(-q * dens * weight / weight.sum())
    h = np.diff(x)
    coupling = np.concatenate(eps) / h
    charge = np.concatenate(charge)
    fixed = np.zeros(len(x))
    fixed[:-1] += charge / 2
    fixed[1:] += charge / 2
    width = np.zeros(ns)
    width[:-1] += h[:ns - 1] / 2
    width[1:] += h[:ns - 1] / 2
    phi = np.zeros(len(x))
    drive = v_gate - V_FB
    ramps = max(4, int(np.ceil(abs(drive) / 0.5)))
    for part in np.linspace(0, 1, ramps + 1)[1:]:
        phi[-1] = part * drive
        for _ in range(300):
            holes = p0 * np.exp(-phi[:ns] / vt)
            electrons = n0 * np.exp(phi[:ns] / vt)
            total = part * fixed
            total[:ns] += width * q * (holes - electrons - p0 + n0)
            slope = np.zeros(len(x))
            slope[:ns] = -width * q * (holes + electrons) / vt
            flux = coupling * np.diff(phi)
            residual = np.diff(flux) + total[1:-1]
            band = np.zeros((3, len(x) - 2))
            band[0, 1:] = coupling[1:-1]
            band[1] = -coupling[1:] - coupling[:-1] + slope[1:-1]
            band[2, :-1] = coupling[1:-1]
            step = solve_banded((1, 1), band, -residual)
            phi[1:-1] += np.clip(step, -1, 1)
            if np.max(np.abs(step)) < 1e-9:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
    return (phi[ns - 1], (phi[ns] - phi[ns - 1]) / h[ns - 1],
            (phi[-1] - phi[-2]) / h[-1])


def threshold(layers, doping=DOPING, temp=TEMP, nodes=500):
    """Gate voltage at which band bending is twice the Fermi potential."""
    target = 2 * silicon(doping, temp)[3]
    return brentq(lambda v: solve(layers, v, doping, temp, nodes)[0] - target,
                  -4, 8, xtol=1e-8)


def surface_displacement(psi):
    """First integral of the Poisson-Boltzmann equation in silicon."""
    vt, p0, n0, _ = silicon(DOPING, TEMP)
    u = psi / vt
    bracket = p0 * (np.exp(-u) + u - 1) + n0 * (np.exp(u) - u - 1)
    return np.sign(psi) * np.sqrt(2 * K_SI * eps0 * q * vt * max(bracket, 0))


def series(t_block, k_block):
    return (T_TUN / K_OX + T_NIT / K_NIT + t_block / k_block) / eps0


def shift_formula(t_block, k_block, centroid=T_NIT / 2):
    return q * DENSITY * (t_block / k_block
                          + (T_NIT - centroid) / K_NIT) / eps0


def fields_formula(t_block, k_block, v_gate, density):
    s = series(t_block, k_block)
    lever = (t_block / k_block + T_NIT / 2 / K_NIT) / eps0
    psi = brentq(lambda p: p + surface_displacement(p) * s
                 + q * density * lever - (v_gate - V_FB), -1.5, 2.0,
                 xtol=1e-13)
    d_s = surface_displacement(psi)
    return psi, d_s / (K_OX * eps0), (d_s + q * density) / (k_block * eps0)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


OX, AL = (T_BOX, K_OX), (T_BAL, K_AL)
show("tunnel oxide, nitride total", (T_TUN + T_NIT) / nm, "nm", 1)
show("blocking SiO2 thickness", T_BOX / nm, "nm", 2)
show("blocking alumina thickness", T_BAL / nm, "nm", 2)
show("stack equivalent oxide thickness", series(*OX) * K_OX * eps0 / nm, "nm", 2)
show("trapped charge", q * DENSITY * 100, "uC/cm2", 4)
show("Fermi potential", silicon(DOPING, TEMP)[3], "V", 4)

# Thresholds from the full solution against the formulas
neutral = [threshold(stack(*b)) for b in (OX, AL)]
charged = [threshold(stack(*b, DENSITY)) for b in (OX, AL)]
shifts = [c - n for c, n in zip(charged, neutral)]
bend = 2 * silicon(DOPING, TEMP)[3]
neutral_formula = V_FB + bend + surface_displacement(bend) * series(*OX)
assert abs(neutral[0] - neutral_formula) < 2e-3
assert abs(shifts[0] - shifts[1]) < 1e-5
for b, value in zip((OX, AL), shifts):
    assert abs(value - shift_formula(*b)) < 1e-3
skew = 3.0
centroid = T_NIT * (1 / skew - 1 / np.expm1(skew))
skewed = [threshold(stack(*b, DENSITY, skew)) - n
          for b, n in zip((OX, AL), neutral)]
assert abs(skewed[0] - skewed[1]) < 1e-5
assert abs(skewed[0] - shift_formula(*OX, centroid)) < 1e-3
coarse = (threshold(stack(*AL, DENSITY), nodes=250)
          - charged[1])
show("neutral threshold", neutral[0], "V")
show("threshold shift, SiO2 block", shifts[0], "V", 4)
show("threshold shift, alumina block", shifts[1], "V", 4)
show("threshold shift, formula", shift_formula(*OX), "V", 4)
show("skewed charge: mean depth in nitride", centroid / nm, "nm", 2)
show("skewed charge: shift, either block", skewed[0], "V", 4)
show("threshold change on halving silicon nodes", coarse * 1e3, "mV", 4)

# Fields at three operating points
cases = [("program end", V_PROG, DENSITY), ("erase start", V_ERASE, DENSITY),
         ("erase end", V_ERASE, 0.0)]
found = {}
for name, volts, dens in cases:
    pair = [solve(stack(*b, dens), volts) for b in (OX, AL)]
    for b, result in zip((OX, AL), pair):
        expected = fields_formula(*b, volts, dens)
        assert abs(result[0] - expected[0]) < 2e-3
        assert np.allclose(result[1:], expected[1:], rtol=1e-3)
    assert abs(pair[0][0] - pair[1][0]) < 1e-6
    assert abs(pair[1][2] / pair[0][2] - K_OX / K_AL) < 1e-6
    found[name] = pair
    print(f"{name}: gate {volts:.0f} V, band bending {pair[0][0]:.3f} V")
    show("  tunnel-oxide field", pair[0][1] / MVcm, "MV/cm", 2)
    show("  blocking field, SiO2", pair[0][2] / MVcm, "MV/cm", 2)
    show("  blocking field, alumina", pair[1][2] / MVcm, "MV/cm", 2)
fall = 1 - found["erase end"][1][2] / found["erase end"][0][2]
show("fall of blocking field", 100 * fall, "percent", 2)
show("voltage across either block, program end",
     found["program end"][0][2] * T_BOX, "V", 2)

# Other silicon: doping and temperature must not matter to the comparison
for doping, temp in ((1e24, 300.0), (DOPING, 358.0)):
    base = [threshold(stack(*b), doping, temp) for b in (OX, AL)]
    moved = [threshold(stack(*b, DENSITY), doping, temp) for b in (OX, AL)]
    assert abs((moved[0] - base[0]) - (moved[1] - base[1])) < 1e-5
    assert abs(moved[0] - base[0] - shift_formula(*OX)) < 2e-3
    f = [solve(stack(*b, DENSITY), V_PROG, doping, temp)[2] for b in (OX, AL)]
    assert abs(f[1] / f[0] - K_OX / K_AL) < 1e-6
show("neutral threshold change, 300 to 358 K, fixed band gap", base[0] - neutral[0], "V")

# Where the statement stops: charge inside the block; equal real thickness
EXTRA = 1e12 * percm2
inside = [threshold(stack(*b, 0.0, 0.0, EXTRA)) - n
          for b, n in zip((OX, AL), neutral)]
for (t, k), value in zip((OX, AL), inside):
    assert abs(value - q * EXTRA * (t - 1 * nm) / (k * eps0)) < 1e-3
both = threshold(stack(*AL, DENSITY, 0.0, EXTRA)) - neutral[1] - inside[1]
assert abs(both - shifts[1]) < 1e-5
f_extra = solve(stack(*AL, 0.0, 0.0, EXTRA), V_ERASE)[2]
print("1e12 electrons/cm2 in lowest 2 nm of block:")
show("  shift, SiO2", inside[0], "V")
show("  shift, alumina", inside[1], "V")
show("  alumina gate-side field change, erase end",
     (f_extra - found["erase end"][1][2]) / MVcm, "MV/cm")
thin = (T_BOX, K_AL)
thin_shift = threshold(stack(*thin, DENSITY)) - threshold(stack(*thin))
assert abs(thin_shift - shift_formula(*thin)) < 1e-3
thin_fall = 1 - (solve(stack(*thin), V_ERASE)[2] / found["erase end"][0][2])
show("7 nm alumina instead: shift", thin_shift, "V")
show("7 nm alumina instead: field fall, erase end", 100 * thin_fall, "percent", 1)
show("alumina permittivity 8, same thickness: shift",
     shift_formula(T_BAL, 8.0), "V")


# Finite gate length: two-dimensional Poisson equation, grounded silicon plane,
# oxide beside the cell, isolated gate; right half of a symmetric cell
def finite_gate(length, t_block, k_block, refine=1):
    """Threshold shift and gate-side block field per gate volt at the centre."""
    dx = 1 * nm / refine
    inner = int(round(length / 2 / dx))
    nx = inner + 60 * refine
    counts = np.array([4, 6, 12, 15]) * refine
    thick = np.array([T_TUN, T_NIT, t_block, 30 * nm])
    dy = np.repeat(thick / counts, counts)
    ny = len(dy)
    eps = np.full((ny, nx), K_OX)
    eps[:, :inner] = np.repeat([K_OX, K_NIT, k_block, 1e7], counts)[:, None]
    source = np.zeros((ny, nx))
    rows = slice(counts[0], counts[0] + counts[1])
    source[rows, :inner] = -q * DENSITY / T_NIT * dx * dy[rows, None] / eps0
    half = dy[:, None] / (2 * eps)
    across = dy[:, None] / (dx / 2 / eps[:, 1:] + dx / 2 / eps[:, :-1])
    up = dx / (half[1:] + half[:-1])
    top = np.where(np.arange(nx) < inner, dx / half[-1], 0.0)
    diag = np.zeros((ny, nx))
    diag[:, 1:] += across
    diag[:, :-1] += across
    diag[1:] += up
    diag[:-1] += up
    diag[0] += dx / half[0]
    diag[-1] += top
    idx = np.arange(ny * nx).reshape(ny, nx)
    a = np.concatenate([idx[:, 1:].ravel(), idx[1:].ravel()])
    b = np.concatenate([idx[:, :-1].ravel(), idx[:-1].ravel()])
    link = -np.concatenate([across.ravel(), up.ravel()])
    matrix = coo_matrix((np.concatenate([diag.ravel(), link, link]),
                         (np.concatenate([idx.ravel(), a, b]),
                          np.concatenate([idx.ravel(), b, a])))).tocsc()
    factor = splu(matrix)
    gate_source = np.zeros((ny, nx))
    gate_source[-1] = top
    by_gate = factor.solve(gate_source.ravel()).reshape(ny, nx)
    by_charge = factor.solve(source.ravel()).reshape(ny, nx)
    last = counts[:3].sum() - 1
    field = (by_gate[last, 0] - by_gate[last - 1, 0]) / dy[last]
    return -by_charge[0, 0] / by_gate[0, 0], field


for b in (OX, AL):
    wide_shift, wide_field = finite_gate(400 * nm, *b)
    assert abs(wide_shift / shift_formula(*b) - 1) < 1e-4
    assert abs(wide_field * series(*b) * b[1] * eps0 - 1) < 1e-4
narrow = [finite_gate(40 * nm, *b, 2) for b in (OX, AL)]
rough = [finite_gate(40 * nm, *b, 1) for b in (OX, AL)]
mesh_change = max(abs(r[0] - n[0]) for r, n in zip(rough, narrow))
assert mesh_change < 0.03
show("40 nm gate: shift at centre, SiO2", narrow[0][0], "V")
show("40 nm gate: shift at centre, alumina", narrow[1][0], "V")
show("40 nm gate: neutral-cell field fall at centre",
     100 * (1 - narrow[1][1] / narrow[0][1]), "percent", 1)
show("40 nm gate: largest shift change on mesh halving",
     1e3 * mesh_change, "mV", 2)
show("40 nm gate: field-fall change on mesh halving",
     100 * abs(rough[1][1] / rough[0][1] - narrow[1][1] / narrow[0][1]),
     "percentage points", 2)


# Tunnelling through a triangular barrier, semiclassical exponent
def exponent(barrier_ev, mass, field):
    phi = barrier_ev * q
    force = q * abs(field)
    closed = 4 * np.sqrt(2 * mass * m0) * phi**1.5 / (3 * hbar * force)
    length = phi / force

    def decay(s):
        """Twice the decay constant times barrier length: no unit."""
        height = max(phi - force * length * s, 0.0)
        return 2 * length * np.sqrt(2 * mass * m0 * height) / hbar

    numeric = quad(decay, 0, 1, epsabs=0, epsrel=1e-8, limit=200)[0]
    assert abs(numeric / closed - 1) < 1e-6
    return closed


# Rough typical inputs: electron affinity (eV), tunnelling mass, strength (MV/cm)
materials = [("SiO2", 0.9, 0.4, 10.0, T_BOX), ("alumina", 1.4, 0.3, 7.0, T_BAL)]
GATE_WORK, TRAP_LEVEL, ATTEMPT = 4.6, 2.0 + 1.5, 1e13
for i, (name, affinity, mass, strength, thick) in enumerate(materials):
    f_erase = found["erase end"][i][2]
    f_prog = found["program end"][i][2]
    gate_barrier, trap_barrier = GATE_WORK - affinity, TRAP_LEVEL - affinity
    assert abs(f_erase) * thick > gate_barrier
    assert abs(f_prog) * thick > trap_barrier
    escape = np.exp(exponent(trap_barrier, mass, f_prog)) / ATTEMPT
    print(f"{name}: barriers gate {gate_barrier:.1f}, trap {trap_barrier:.1f} eV;"
          f" mass {mass:.1f}")
    show("  gate-injection exponent, erase end",
         exponent(gate_barrier, mass, f_erase), "(no unit)", 1)
    print(f"  interface-trap escape time, program end: {escape:.0e} s")
    print(f"  program field / rough strength {strength:.0f} MV/cm:"
          f" {f_prog / MVcm / strength:.2f}")


# Silicon corrections at program end: degeneracy and confinement
def fermi(order, eta):
    return quad(lambda e: e**order * expit(eta - e), 0, max(eta, 0) + 50,
                points=[max(eta, 0.1)], limit=200)[0] / gamma(order + 1)


assert abs((fermi(1.5, 5.01) - fermi(1.5, 4.99)) / 0.02 - fermi(0.5, 5)) < 1e-4
d_surface = found["program end"][0][1] * K_OX * eps0
pressure = d_surface**2 / (2 * K_SI * eps0) / (kB * TEMP * 2.8e25)
eta = brentq(lambda e: fermi(1.5, e) - pressure, -5, 30)
degenerate = (eta - np.log(pressure)) * kB * TEMP / q
well_field = d_surface / (2 * K_SI * eps0)
mass_si = 0.92 * m0
level = -ai_zeros(1)[0][0] * (
    (hbar * q * well_field)**2 / (2 * mass_si))**(1 / 3) / q
grid = np.linspace(0, 12 * nm, 1202)[1:-1]
kinetic = hbar**2 / (2 * mass_si * (grid[1] - grid[0])**2) / q
numeric_level = eigh_tridiagonal(
    2 * kinetic + well_field * grid, np.full(len(grid) - 1, -kinetic),
    eigvals_only=True, select="i", select_range=(0, 0))[0]
assert abs(numeric_level / level - 1) < 1e-3
show("extra band bending from degeneracy", degenerate, "V")
show("confinement energy, half-field triangular well", level, "eV")
show("triangular-well energy / gate drive",
     100 * level / (V_PROG - V_FB), "percent", 1)
print("checks complete")
```

Output:

```
tunnel oxide, nitride total: 10.0 nm
blocking SiO2 thickness: 7.00 nm
blocking alumina thickness: 16.15 nm
stack equivalent oxide thickness: 14.12 nm
trapped charge: 0.9613 uC/cm2
Fermi potential: 0.4167 V
neutral threshold: 1.113 V
threshold shift, SiO2 block: 2.3830 V
threshold shift, alumina block: 2.3830 V
threshold shift, formula: 2.3830 V
skewed charge: mean depth in nitride: 1.69 nm
skewed charge: shift, either block: 2.5732 V
threshold change on halving silicon nodes: 0.0461 mV
program end: gate 13 V, band bending 1.062 V
  tunnel-oxide field: 7.05 MV/cm
  blocking field, SiO2: 9.83 MV/cm
  blocking field, alumina: 4.26 MV/cm
erase start: gate -12 V, band bending -0.245 V
  tunnel-oxide field: -9.73 MV/cm
  blocking field, SiO2: -6.95 MV/cm
  blocking field, alumina: -3.01 MV/cm
erase end: gate -12 V, band bending -0.235 V
  tunnel-oxide field: -8.05 MV/cm
  blocking field, SiO2: -8.05 MV/cm
  blocking field, alumina: -3.49 MV/cm
fall of blocking field: 56.67 percent
voltage across either block, program end: 6.88 V
neutral threshold change, 300 to 358 K, fixed band gap: -0.102 V
1e12 electrons/cm2 in lowest 2 nm of block:
  shift, SiO2: 0.278 V
  shift, alumina: 0.305 V
  alumina gate-side field change, erase end: 0.108 MV/cm
7 nm alumina instead: shift: 1.279 V
7 nm alumina instead: field fall, erase end: 39.8 percent
alumina permittivity 8, same thickness: shift: 2.627 V
40 nm gate: shift at centre, SiO2: 2.328 V
40 nm gate: shift at centre, alumina: 2.366 V
40 nm gate: neutral-cell field fall at centre: 54.0 percent
40 nm gate: largest shift change on mesh halving: 1.01 mV
40 nm gate: field-fall change on mesh halving: 0.01 percentage points
SiO2: barriers gate 3.7, trap 2.6 eV; mass 0.4
  gate-injection exponent, erase end: 38.2 (no unit)
  interface-trap escape time, program end: 1e-05 s
  program field / rough strength 10 MV/cm: 0.98
alumina: barriers gate 3.2, trap 2.1 eV; mass 0.3
  gate-injection exponent, erase end: 61.4 (no unit)
  interface-trap escape time, program end: 4e-02 s
  program field / rough strength 7 MV/cm: 0.61
extra band bending from degeneracy: 0.057 V
confinement energy, half-field triangular well: 0.194 eV
triangular-well energy / gate drive: 1.4 percent
checks complete
```
